# Stability limits and equal-energy temperature of tetragonal and orthorhombic BaTiO₃: test program

```python
# Result under test: in a sixth-order cubic-parent Landau energy, tetragonal T=(0,0,P)
# and orthorhombic O=(0,p,p) both lose stability at |P|^2 = s_star = -A0/c, where
# A0=a12-2*a11 and c=a112-3*a111. Their equal-energy temperature lies between the limits.
# P is polarization (C/m2), G energy density (J/m3), s=|P|^2, q=P2^2*P3^2.
# Coefficients are rough, rounded BaTiO3 model values in SI units; T is in kelvin.
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial
from scipy.constants import k as boltzmann, epsilon_0
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize, minimize_scalar

p1, p2, p3 = sp.symbols("p1 p2 p3", real=True)
a1, a11, a12, a111, a112, a123 = symbols_a = sp.symbols("a1 a11 a12 a111 a112 a123")
X, Y, Z = p1**2, p2**2, p3**2
G_symbolic = (a1*(X+Y+Z) + a11*(X**2+Y**2+Z**2) + a12*(X*Y+Y*Z+Z*X)
              + a111*(X**3+Y**3+Z**3)
              + a112*(X**2*(Y+Z)+Y**2*(Z+X)+Z**2*(X+Y)) + a123*X*Y*Z)
variables = (p1, p2, p3)
arguments = (*variables, *symbols_a)
G_function = sp.lambdify(arguments, G_symbolic, "math")
gradient_list = [sp.diff(G_symbolic, v) for v in variables]
gradient_function = sp.lambdify(arguments, gradient_list, "math")
hessian_function = sp.lambdify(
    arguments, [[sp.diff(g, v) for v in variables] for g in gradient_list], "math")


def energy(P, coef):
    return G_function(*P, *coef)


def gradient(P, coef):
    return np.array(gradient_function(*P, *coef), dtype=float)


def hessian(P, coef):
    return np.array(hessian_function(*P, *coef), dtype=float)


# Symbolic test of the reduction to the two invariants in the plane P1=0.
s_sym, q_sym = Y+Z, Y*Z
reduced = (a1*s_sym + a11*s_sym**2 + a111*s_sym**3
           + q_sym*((a12-2*a11) + (a112-3*a111)*s_sym))
assert sp.expand(G_symbolic.subs(p1, 0) - reduced) == 0


def coefficients(T, scale=(1, 1, 1, 1, 1, 1)):
    values = (3.3e5*(T-381), 4.7e6*(T-393)-2.0e8, 3.2e8,
              -5.5e7*(T-393)+2.8e9, 4.5e9, 4.9e9)
    return tuple(v*f for v, f in zip(values, scale))


def s_tetragonal(coef):
    b1, b11, _, b111, _, _ = coef
    return (-b11 + np.sqrt(b11**2-3*b1*b111))/(3*b111)


def s_orthorhombic(coef):
    b1, b11, b12, b111, b112, _ = coef
    linear, cubic = 2*b11+b12, 3*(b111+b112)
    return (-linear + np.sqrt(linear**2-4*b1*cubic))/cubic


def g_radial(s, coef):
    return coef[0]*s + coef[1]*s**2 + coef[3]*s**3


def angular_parts(coef):
    return coef[2]-2*coef[1], coef[4]-3*coef[3]


def energy_difference(T, scale=(1,)*6):
    coef = coefficients(T, scale)
    A0, c = angular_parts(coef)
    s_o = s_orthorhombic(coef)
    g_o = g_radial(s_o, coef) + s_o**2*(A0+c*s_o)/4
    return g_o - g_radial(s_tetragonal(coef), coef)


def window_from_cubics(scale=(1,)*6):
    coef = coefficients(Polynomial([300.0, 1.0]), scale)
    A0, c = angular_parts(coef)
    tet = coef[0]*c**2 - 2*coef[1]*A0*c + 3*coef[3]*A0**2
    orth = tet + 0.25*c*A0**2
    found = []
    for polynomial in (tet, orth):
        roots = [300+r.real for r in polynomial.roots()
                 if abs(r.imag) < 1e-7 and -100 < r.real < 50]
        assert len(roots) == 1
        found.append(roots[0])
    equal = brentq(lambda T: energy_difference(T, scale), found[0], found[1])
    return found[0], equal, found[1]


T_cool, T_equal, T_heat = window_from_cubics()

starts = {"T": (0, 0, 0.27), "O": (0, 0.23, 0.23), "R": (0.21, 0.21, 0.21)}


def stationary_state(T, phase, field=0.0):
    P, coef = np.array(starts[phase], dtype=float), coefficients(T)
    for _ in range(60):
        step = np.linalg.solve(hessian(P, coef),
                               gradient(P, coef)-np.array([0, 0, field]))
        P = P-step
        if np.max(abs(step)) < 1e-13:
            break
    assert np.max(abs(step)) < 1e-10
    return P


def phase_energy(T, phase, field=0.0):
    P = stationary_state(T, phase, field)
    return energy(P, coefficients(T)) - field*P[2]


def softest(T, phase):
    P = stationary_state(T, phase)
    return np.linalg.eigvalsh(hessian(P, coefficients(T)))[0]


# Stability limits and equal-energy point from the full three-component energy.
T_cool_hessian = brentq(lambda T: softest(T, "T"), 210, 275)
T_heat_hessian = brentq(lambda T: softest(T, "O"), 285, 330)
T_equal_numeric = brentq(lambda T: phase_energy(T, "O")-phase_energy(T, "T"), 260, 300)
assert abs(T_cool-T_cool_hessian) < 1e-5
assert abs(T_heat-T_heat_hessian) < 1e-5
assert abs(T_equal-T_equal_numeric) < 1e-5
for temperature in np.linspace(T_cool+0.1, T_heat-0.1, 30):
    assert softest(temperature, "T") > 0 and softest(temperature, "O") > 0
    assert phase_energy(temperature, "R") > min(
        phase_energy(temperature, "T"), phase_energy(temperature, "O"))
assert phase_energy(T_cool, "O") < phase_energy(T_cool, "T")
assert phase_energy(T_heat, "T") < phase_energy(T_heat, "O")


# Slow temperature sweep: gradient relaxation after a small symmetry-breaking kick.
def sweep(phase, temperature_step):
    T = float(round(T_equal))
    P = stationary_state(T, phase)
    original_count = np.count_nonzero(abs(P) > 0.05)
    for _ in range(200):
        T += temperature_step
        coef = coefficients(T)
        solution = solve_ivp(lambda t, x: -gradient(x, coef)/1e8, (0, 2e4),
                             P+np.array([5e-5, 1e-4, 0]), method="LSODA",
                             jac=lambda t, x: -hessian(x, coef)/1e8,
                             rtol=1e-7, atol=1e-10)
        assert solution.success
        P = solution.y[:, -1]
        count = np.count_nonzero(abs(P) > 0.05)
        if count != original_count:
            return T, count
    raise AssertionError("no jump found")


sweep_step = 0.5
T_jump_cool, components_after_cooling = sweep("T", -sweep_step)
T_jump_heat, components_after_heating = sweep("O", sweep_step)
assert components_after_cooling == 2 and components_after_heating == 1
assert -0.02 < T_cool-T_jump_cool < sweep_step+0.05
assert -0.02 < T_jump_heat-T_heat < sweep_step+0.05

# Random potentials: every in-plane minimum must be T or O, never monoclinic.
rng = np.random.default_rng(12)
random_minima = 60
for _ in range(random_minima):
    coef = (-1, rng.uniform(-1, 1), rng.uniform(-1, 2),
            rng.uniform(0.5, 2), rng.uniform(0, 3), 0)
    result = minimize(lambda x: energy((0, *x), coef), rng.uniform(0.2, 1, 2),
                      jac=lambda x: gradient((0, *x), coef)[1:],
                      hess=lambda x: hessian((0, *x), coef)[1:, 1:],
                      method="trust-exact", options={"gtol": 1e-8, "maxiter": 200})
    u, v = result.x**2
    assert min(u*v, abs(u-v)) < 1e-3

# Barrier and saddle at equal energy.
coef_eq = coefficients(T_equal)
A0, c = angular_parts(coef_eq)
s_star = -A0/c
s_t, s_o = s_tetragonal(coef_eq), s_orthorhombic(coef_eq)
barrier = g_radial(s_star, coef_eq)-g_radial(s_t, coef_eq)
radial_slope = coef_eq[0]+2*coef_eq[1]*s_star+3*coef_eq[3]*s_star**2
q_saddle = -radial_slope/c
split = np.sqrt(s_star**2-4*q_saddle)
P_saddle = np.array([0, np.sqrt((s_star-split)/2), np.sqrt((s_star+split)/2)])
assert np.max(abs(gradient(P_saddle, coef_eq))) < 1.0  # V/m, against terms near 1e7
assert np.count_nonzero(np.linalg.eigvalsh(hessian(P_saddle, coef_eq)) < 0) == 1


def ridge(angle):
    direction = np.array([0, np.sin(angle), np.cos(angle)])
    return minimize_scalar(lambda r: energy(r*direction, coef_eq), bounds=(0.2, 0.36),
                           method="bounded", options={"xatol": 1e-9}).fun


ridge_top = -minimize_scalar(lambda angle: -ridge(angle), bounds=(0, np.pi/4),
                             method="bounded", options={"xatol": 1e-8}).fun
barrier_ridge = ridge_top-phase_energy(T_equal, "T")
assert abs(barrier_ridge/barrier-1) < 1e-4

# Size of an added k*(q-q_saddle)^2 term that would turn the saddle into a minimum.
k_threshold = c**2/(2*(2*coef_eq[1]+6*coef_eq[3]*s_star))
grad_q = np.array([0, 2*P_saddle[1]*P_saddle[2]**2, 2*P_saddle[1]**2*P_saddle[2]])
for factor, sign in ((0.99, -1), (1.01, 1)):
    modified = hessian(P_saddle, coef_eq)+2*factor*k_threshold*np.outer(grad_q, grad_q)
    assert sign*np.linalg.eigvalsh(modified)[0] > 0

# Effects outside the ideal model; the elastic inputs are rough values.
dT = 0.01
difference_slope = (energy_difference(T_equal+dT)-energy_difference(T_equal-dT))/(2*dT)
P_t, p_o = np.sqrt(s_t), np.sqrt(s_o/2)
field = 1e5
field_shift = -field*(P_t-p_o)/difference_slope
T_field = brentq(lambda T: phase_energy(T, "O", field)-phase_energy(T, "T", field),
                 260, 300)
assert abs((T_field-T_equal)/field_shift-1) < 0.05  # second-order field response
Q11, Q12, Q44, modulus, stress = 0.11, -0.045, 0.06, 1e11, 1e7
strain_t = np.diag([Q12*s_t, Q12*s_t, Q11*s_t])
strain_o = np.diag([Q12*s_o, (Q11+Q12)*s_o/2, (Q11+Q12)*s_o/2])
strain_o[1, 2] = strain_o[2, 1] = Q44*s_o/4
stress_shift = -stress*(strain_t[2, 2]-strain_o[2, 2])/difference_slope
elastic_scale = 0.5*modulus*np.sum((strain_t-strain_o)**2)
background = 10.0
electric_scale = (P_t-p_o)**2/(2*epsilon_0*background)
edge_nm = (40*boltzmann*T_equal/barrier)**(1/3)*1e9

largest_shift = np.zeros(3)
for index in range(5):
    for factor in (0.98, 1.02):
        scale = [1.0]*6
        scale[index] = factor
        shifted = np.array(window_from_cubics(scale))
        largest_shift = np.maximum(
            largest_shift, abs(shifted-np.array([T_cool, T_equal, T_heat])))

T_curie = brentq(lambda T: coefficients(T)[1]**2
                 - 4*coefficients(T)[0]*coefficients(T)[3], 385, 400)
T_OR = brentq(lambda T: phase_energy(T, "R")-phase_energy(T, "O"), 150, T_cool)

print("Inputs: a1=3.3e5(T-381) J m/C2; a11=4.7e6(T-393)-2.0e8 J m5/C4")
print("Inputs: a12=3.2e8 J m5/C4; a111=-5.5e7(T-393)+2.8e9 J m9/C6")
print("Inputs: a112=4.5e9, a123=4.9e9 J m9/C6")
print(f"Cubic-tetragonal equal-energy temperature: {T_curie:.1f} K")
print(f"Orthorhombic-rhombohedral equal-energy temperature: {T_OR:.1f} K")
print(f"T cooling limit, cubic / Hessian: {T_cool:.3f} / {T_cool_hessian:.3f} K")
print(f"O heating limit, cubic / Hessian: {T_heat:.3f} / {T_heat_hessian:.3f} K")
print(f"T-O equal energy, closed / numeric: {T_equal:.3f} / {T_equal_numeric:.3f} K")
print(f"Maximum hysteresis window: {T_heat-T_cool:.2f} K")
print(f"Supercooling range: {T_equal-T_cool:.2f} K")
print(f"Superheating range: {T_heat-T_equal:.2f} K")
print(f"Window midpoint: {(T_cool+T_heat)/2:.2f} K")
print(f"Equal-energy position from cold end: {(T_equal-T_cool)/(T_heat-T_cool):.3f}")
print(f"Sweep step: {sweep_step:.1f} K")
print(f"Sweep jumps, cooling / heating: {T_jump_cool:.1f} / {T_jump_heat:.1f} K")
for name, T in (("cool", T_cool), ("equal", T_equal), ("heat", T_heat)):
    coef = coefficients(T)
    A_zero, c_now = angular_parts(coef)
    print(f"{name}: a1={coef[0]:.4e} J m/C2, a11={coef[1]:.4e} J m5/C4")
    print(f"{name}: a111={coef[3]:.4e} J m9/C6")
    print(f"{name}: A0={A_zero:.4e} J m5/C4, c={c_now:.4e} J m9/C6")
    print(f"{name}: s_T={s_tetragonal(coef):.6f}, s_O={s_orthorhombic(coef):.6f}, "
          f"s*={-A_zero/c_now:.6f} C2/m4")
    print(f"{name}: G_T={phase_energy(T, 'T')/1e6:.4f}, "
          f"G_O={phase_energy(T, 'O')/1e6:.4f}, "
          f"G_R={phase_energy(T, 'R')/1e6:.4f} J/cm3")
print(f"At equal energy: |P_T|={100*P_t:.2f}, |P_O|={100*np.sqrt(s_o):.2f} uC/cm2")
print(f"O component p at equal energy: {100*p_o:.2f} uC/cm2")
print(f"Barrier, formula / ridge: {barrier/1e6:.5f} / {barrier_ridge/1e6:.5f} J/cm3")
print(f"Saddle q: {q_saddle:.5e} C4/m8; upper end s*^2/4: {s_star**2/4:.5e} C4/m8")
print(f"Extra-anisotropy threshold k: {k_threshold:.3e} J m13/C8")
print(f"Random potentials without monoclinic minimum: {random_minima}")
print(f"Slope of G_O-G_T at equal energy: {difference_slope/1e6:.5f} J/(cm3 K)")
print(f"Largest 2% coefficient shifts, cool/equal/heat: "
      f"{largest_shift[0]:.1f}/{largest_shift[1]:.1f}/{largest_shift[2]:.1f} K")
print(f"Shift by {field/1e5:.0f} kV/cm along [001], first order / direct: "
      f"{field_shift:.3f} / {T_field-T_equal:.3f} K")
print(f"Rough Q11, Q12, Q44: {Q11}, {Q12}, {Q44} m4/C2; modulus: {modulus/1e9:.0f} GPa")
print(f"First-order shift by {stress/1e6:.0f} MPa tension along [001]: "
      f"{stress_shift:.2f} K")
print(f"Unaccommodated elastic energy scale: {elastic_scale/1e6:.2f} J/cm3")
print(f"Unscreened P3-jump energy scale (background permittivity {background:.0f}): "
      f"{electric_scale/1e6:.1f} J/cm3")
print(f"Cube edge for uniform barrier of 40 kT: {edge_nm:.1f} nm")
print("all tests passed")
```

It prints:

```
Inputs: a1=3.3e5(T-381) J m/C2; a11=4.7e6(T-393)-2.0e8 J m5/C4
Inputs: a12=3.2e8 J m5/C4; a111=-5.5e7(T-393)+2.8e9 J m9/C6
Inputs: a112=4.5e9, a123=4.9e9 J m9/C6
Cubic-tetragonal equal-energy temperature: 392.1 K
Orthorhombic-rhombohedral equal-energy temperature: 201.0 K
T cooling limit, cubic / Hessian: 235.645 / 235.645 K
O heating limit, cubic / Hessian: 303.469 / 303.469 K
T-O equal energy, closed / numeric: 282.244 / 282.244 K
Maximum hysteresis window: 67.82 K
Supercooling range: 46.60 K
Superheating range: 21.22 K
Window midpoint: 269.56 K
Equal-energy position from cold end: 0.687
Sweep step: 0.5 K
Sweep jumps, cooling / heating: 235.5 / 303.5 K
cool: a1=-4.7967e+07 J m/C2, a11=-9.3957e+08 J m5/C4
cool: a111=1.1455e+10 J m9/C6
cool: A0=2.1991e+09 J m5/C4, c=-2.9864e+10 J m9/C6
cool: s_T=0.073639, s_O=0.103777, s*=0.073639 C2/m4
cool: G_T=-4.0532, G_O=-4.7179, G_R=-4.5164 J/cm3
equal: a1=-3.2589e+07 J m/C2, a11=-7.2055e+08 J m5/C4
equal: a111=8.8916e+09 J m9/C6
equal: A0=1.7611e+09 J m5/C4, c=-2.2175e+10 J m9/C6
equal: s_T=0.071187, s_O=0.091337, s*=0.079419 C2/m4
equal: G_T=-2.7638, G_O=-2.7638, G_R=-2.4413 J/cm3
heat: a1=-2.5585e+07 J m/C2, a11=-6.2080e+08 J m5/C4
heat: a111=7.7242e+09 J m9/C6
heat: A0=1.5616e+09 J m5/C4, c=-1.8673e+10 J m9/C6
heat: s_T=0.069473, s_O=0.083630, s*=0.083630 C2/m4
heat: G_T=-2.1838, G_O=-1.9636, G_R=-1.6480 J/cm3
At equal energy: |P_T|=26.68, |P_O|=30.22 uC/cm2
O component p at equal energy: 21.37 uC/cm2
Barrier, formula / ridge: 0.08481 / 0.08481 J/cm3
Saddle q: 9.56417e-04 C4/m8; upper end s*^2/4: 1.57686e-03 C4/m8
Extra-anisotropy threshold k: 8.794e+10 J m13/C8
Random potentials without monoclinic minimum: 60
Slope of G_O-G_T at equal energy: 0.01180 J/(cm3 K)
Largest 2% coefficient shifts, cool/equal/heat: 4.1/2.6/2.1 K
Shift by 1 kV/cm along [001], first order / direct: -0.450 / -0.444 K
Rough Q11, Q12, Q44: 0.11, -0.045, 0.06 m4/C2; modulus: 100 GPa
First-order shift by 10 MPa tension along [001]: -4.12 K
Unaccommodated elastic energy scale: 3.32 J/cm3
Unscreened P3-jump energy scale (background permittivity 10): 15.9 J/cm3
Cube edge for uniform barrier of 40 kT: 12.2 nm
all tests passed
```
